# Cumulative Exposure in a Two-Step Weibull Stress Test of a Dielectric

## Question

A large population of nominally identical dielectric test structures is stressed electrically until some of them break down. At constant stress level $i$ the fraction failed by time $t$ follows the Weibull law

$$F_i(t)=1-\exp\left[-\left(\frac{t}{\eta_i}\right)^{\beta}\right],$$

with the same slope $\beta=2$ at both levels. The characteristic life is $\eta_1=100$ h at level 1 and $\eta_2=20$ h at level 2. The population spends $t_1=10$ h at level 1 and then, without a pause, $t_2=5$ h at level 2. Failed structures are not replaced, and all fractions refer to the original population unless stated otherwise.

Assume cumulative exposure: the future of the survivors depends only on the fraction that has already failed and on the present stress, not on the stress history that produced that fraction.

(a) State the meaning of $\eta_i$, derive the hazard rate, and find the fraction failed after the first step.

(b) Find the fraction failed after both steps.

(c) How many of these failures belong to the second step, and what risk does a survivor of the first step run during the second?

(d) Give a picture of individual devices that leads to the same answer. Extend the result to many steps and decide whether their order matters.

(e) Two other rules are proposed. Rule A treats the survivors as new devices when the stress changes. Rule B gives them the level 2 hazard rate at the actual clock time. Evaluate both and discuss them.

(f) How does the result change if the slope at level 2 differs from that at level 1?

(g) The structures are low-k comb capacitors with 40 nm line spacing, tested at 398 K. Estimate the voltages involved, and how far errors in spacing and temperature, healing, and a sample of 40 devices could move the observed fraction.

## Model answers

### (a) The first step

Setting $t=\eta_i$ gives $F_i=1-e^{-1}=0.632$ for any slope. The characteristic life is therefore the time by which 63.2% of the population has failed at constant stress. For $\beta=2$ it is not the mean life, and for no slope is it a time before which devices are safe.

The hazard rate $h_i(t)$ is the failure rate per surviving device. With the surviving fraction $S_i=1-F_i=\exp[-(t/\eta_i)^\beta]$,

$$h_i(t)=\frac{1}{S_i}\frac{dF_i}{dt}=-\frac{d\ln S_i}{dt}
=\frac{d}{dt}\left(\frac{t}{\eta_i}\right)^{\beta}
=\frac{\beta}{\eta_i}\left(\frac{t}{\eta_i}\right)^{\beta-1}.$$

For $\beta=2$ this is $h_i=2t/\eta_i^2$. It starts at zero and grows in proportion to age: the devices wear out. Because the hazard depends on age, the survivors' age must be known when the stress changes.

After the first step,

$$F_1(t_1)=1-\exp\left[-\left(\frac{10}{100}\right)^2\right]=1-e^{-0.01}=0.00995,$$

so 0.995% have failed.

### (b) Both steps

Cumulative exposure lets us replace the true history by any other that has produced the same failed fraction. The useful replacement is a history spent entirely at level 2, because the law for continuing at that level is known. Let $s$ be the time at level 2 that would have produced the fraction found in (a):

$$F_2(s)=F_1(t_1).$$

Insert the two Weibull laws, subtract each side from 1, and take minus the logarithm:

$$\left(\frac{s}{\eta_2}\right)^{\beta}=\left(\frac{t_1}{\eta_1}\right)^{\beta}.$$

Both ratios are positive and the exponents are equal, so taking the root $1/\beta$ gives

$$\frac{s}{\eta_2}=\frac{t_1}{\eta_1},\qquad
s=20\ \text{h}\times\frac{10}{100}=2\ \text{h}.$$

Ten hours at level 1 have aged the population as much as two hours at level 2. The second step takes this equivalent age from 2 h to $s+t_2=7$ h. Hence

$$F=F_2(s+t_2)
=1-\exp\left[-\left(\frac{s+t_2}{\eta_2}\right)^{\beta}\right]
=1-\exp\left[-\left(\frac{t_1}{\eta_1}+\frac{t_2}{\eta_2}\right)^{\beta}\right].$$

The last form follows on replacing $s/\eta_2$ by $t_1/\eta_1$. The numbers are

$$D\equiv\frac{10}{100}+\frac{5}{20}=0.10+0.25=0.35,$$

$$F=1-e^{-0.35^2}=1-e^{-0.1225}=0.1153.$$

**Cumulative exposure predicts that 11.5% of the population has failed.**

Three limits are consistent with the form of the result. They are necessary checks only: rule B of part (e) passes them as well. If $t_2=0$, it returns the answer to (a). If $\eta_2=\eta_1$, the times add and the ordinary constant-stress law for $t_1+t_2$ appears. If $\eta_2$ is made very large at fixed $t_2$, the second step adds almost no failures, as expected of a very mild stress.

### (c) Failures in the second step

The second step accounts for

$$F-F_1(t_1)=11.529\%-0.995\%=10.534\%$$

of the original population. The risk of a survivor is a conditional probability, so the denominator must be the fraction that entered the second step alive:

$$P=\frac{F-F_1(t_1)}{1-F_1(t_1)}
=1-\frac{1-F}{1-F_1(t_1)}
=1-\frac{e^{-0.1225}}{e^{-0.01}}
=1-e^{-0.1125}=0.1064.$$

The risk is 10.6%. The two percentages are close because few devices failed in the first step.

The exponent shows what the earlier stress has done. Since $0.35^2=(0.10+0.25)^2$,

$$0.1125=0.35^2-0.10^2=0.25^2+2(0.10)(0.25)=0.0625+0.0500.$$

A new device stressed for 5 h at level 2 would have the first term alone. The cross term is the extra hazard due to the age acquired at level 1. The first step thus kills few devices itself but adds substantially to the failures of the second.

### (d) Individual devices, many steps and order

Give each device a fixed strength $w$, distributed over the population as

$$P(w\le x)=1-e^{-x^\beta}.$$

Let its life at constant level $i$ be $T_i=\eta_i w$. Then $P(T_i\le t)=P(w\le t/\eta_i)$, which is the Weibull law of the question. A weak device is weak at both levels and keeps its rank in the population.

Now suppose that a device uses up its life linearly: a time $t_i$ at level $i$ consumes the fraction $t_i/T_i$, and breakdown occurs when the consumed fractions add up to 1. The device has failed by the end of the test if

$$\frac{t_1}{T_1}+\frac{t_2}{T_2}
=\frac{1}{w}\left(\frac{t_1}{\eta_1}+\frac{t_2}{\eta_2}\right)\ge1,
\qquad\text{that is,}\qquad w\le D.$$

The fraction with $w\le D$ is $1-e^{-D^\beta}$, as in (b). Applying this criterion to one million devices with evenly spaced ranks gives a failed fraction of 11.529%, the same as the formula to the digits shown. For a common slope, linear damage with preserved rank is thus one mechanism that produces cumulative exposure. The equivalence needs the common slope: if level 2 has slope 1.6, as in (f), devices that keep their rank and use up their life linearly give 15.6% failed, while cumulative exposure gives 13.98%. The agreement does not prove that a real dielectric works in this way.

For more steps, repeat the argument of (b). If the sum of $t_j/\eta_j$ before step $i$ is $D_{i-1}$, the equivalent age on entering that step is $s_i=\eta_iD_{i-1}$. At its end,

$$D_i=\frac{s_i+t_i}{\eta_i}=D_{i-1}+\frac{t_i}{\eta_i}.$$

Starting from $D_0=0$, after $n$ steps

$$F=1-\exp\left[-\left(\sum_{i=1}^{n}\frac{t_i}{\eta_i}\right)^{\beta}\right].$$

For a stress that varies smoothly, many short steps turn the sum into $\int dt/\eta(t)$, provided that the same assumptions hold at every instant.

A sum does not depend on the order of its terms. With a common slope, 5 h at level 2 followed by 10 h at level 1 also gives 11.529%. The order does affect the time at which failures occur: the harsh step first would produce $1-e^{-0.0625}=6.06\%$ failures by its end, whereas the mild step first produces 0.995%.

### (e) Two other rules

**Rule A: survivors are new.** The probabilities of surviving the two steps are multiplied as if the second step began at age zero:

$$1-F_A=e^{-0.10^2}\,e^{-0.25^2}=e^{-0.0725},\qquad F_A=6.99\%.$$

This rule adds the squares of the life fractions, whereas cumulative exposure squares their sum. The missing piece is the cross term found in (c).

Rule A contradicts the Weibull law from which it starts. Divide the 10 h at level 1 into two halves, and let the stress change between them by a negligible amount. The rule still makes the survivors new and gives

$$1-\exp\left[-2\left(\frac{5}{100}\right)^2\right]=1-e^{-0.005}=0.499\%,$$

although the constant-stress law requires 0.995%. Dividing the time into $n$ equal parts makes the exponent

$$n\left(\frac{t_1}{n\eta_1}\right)^\beta=n^{1-\beta}\left(\frac{t_1}{\eta_1}\right)^\beta.$$

For $\beta>1$ this tends to zero as $n$ grows, so a long series of negligible stress changes would make the devices immortal. For $\beta=1$ the hazard is independent of age and the contradiction disappears; rule A and cumulative exposure then agree.

The product does have a proper use. If all survivors are physically replaced by new devices with independent lives after the first step, 6.99% is the probability that a given test position has seen a failure by the end.

**Rule B: hazard at clock time.** The survivors enter level 2 at clock time 10 h and leave it at 15 h. With $h_2=2t/\eta_2^2$, the total exponent is

$$H_B=\left(\frac{t_1}{\eta_1}\right)^2+\int_{t_1}^{t_1+t_2}\frac{2t}{\eta_2^2}\,dt
=0.01+\frac{15^2-10^2}{20^2}=0.01+0.3125=0.3225.$$

Therefore $F_B=1-e^{-0.3225}=27.57\%$. The difference from (b) lies in the age assigned to the survivors. Rule B says that they enter level 2 with an age of 10 h at that level; cumulative exposure says 2 h, because the first ten hours were mild.

Rule B passes the splitting test that rule A fails: at constant stress, adjoining integrals of one hazard join into a single integral. It is a different assumption about memory, and the constant-stress laws alone cannot exclude it. It has an awkward limit, however. If the first step carries no stress at all ($\eta_1\to\infty$), its exponent is still 0.3125, or 26.8% failed, whereas cumulative exposure returns the 6.06% of new devices: rule B lets unstressed devices age, and its answer depends on when the clock is started. Reversing the steps can distinguish the two. The exponent of rule B becomes

$$\left(\frac{5}{20}\right)^2+\frac{15^2-5^2}{100^2}=0.0625+0.0200=0.0825,$$

or 7.92% failed. Rule B thus predicts 27.57% in one order and 7.92% in the other, while cumulative exposure predicts 11.53% in both. Testing two large groups in opposite orders would show which assumption describes the material better.

### (f) Unequal slopes

Let the slopes be $\beta_1$ and $\beta_2$. The principle of equal failed fractions still applies, but the exponents no longer cancel:

$$\left(\frac{s}{\eta_2}\right)^{\beta_2}=\left(\frac{t_1}{\eta_1}\right)^{\beta_1}
\quad\Longrightarrow\quad
\frac{s}{\eta_2}=\left(\frac{t_1}{\eta_1}\right)^{\beta_1/\beta_2}.$$

Continuing from this age gives

$$F=1-\exp\left\{-\left[\left(\frac{t_1}{\eta_1}\right)^{\beta_1/\beta_2}+\frac{t_2}{\eta_2}\right]^{\beta_2}\right\}.$$

Keep $\beta_1=2$ and both characteristic lives fixed. For $\beta_2=1.6$, the first term in the bracket is $0.1^{1.25}=0.0562$, the bracket is 0.3062, and $0.3062^{1.6}=0.1506$. The failed fraction is 13.98%. For $\beta_2=2.4$ the same steps give 10.31%.

Two effects compete. The lower slope reduces the equivalent starting age (from 2 h to 1.12 h, which alone would give 8.95%), but a bracket smaller than 1 raised to a lower exponent is larger (which alone would give 17.0%). In this example the second effect is the larger. Physically, a lower slope at fixed $\eta_2$ means a wider spread of lives, with more failures well before the characteristic life.

The order of the steps now matters in general. Take both life fractions equal to 1. The exponent is then $2^{\beta_2}$ if level 2 comes last and $2^{\beta_1}$ if level 1 comes last, and these differ when the slopes differ. A change of slope may also signal a change of failure mechanism. In that case equal failed fractions need not mean equal damage, and cumulative exposure itself becomes doubtful.

### (g) A low-k comb capacitor

**Voltages.** Take a carbon-doped silicon oxide (SiCOH) between metal lines, with a field of 4.5 MV/cm at level 1. Over the small range between the two levels, let $\eta$ vary as $e^{-\gamma E}$ with $\gamma=4$ cm/MV. The field and the acceleration factor are assumed for illustration and are not data for a particular film. The spacing, the temperature, the lives and the slope are those of the question.

From $\eta_1/\eta_2=e^{\gamma(E_2-E_1)}$,

$$E_2-E_1=\frac{\ln(100/20)}{4\ \text{cm/MV}}=0.402\ \text{MV/cm},\qquad E_2=4.90\ \text{MV/cm}.$$

Since 1 MV/cm equals 0.1 V/nm, the 40 nm spacing requires 18.0 V at level 1 and 19.6 V at level 2. A voltage increase of about 9% shortens the life fivefold in this model.

**Sensitivity.** Differentiating $F=1-e^{-D^\beta}$ gives

$$\frac{dF}{d\ln D}=\beta D^\beta e^{-D^\beta}=2(0.1225)(0.8847)\approx0.22.$$

If both lives are overestimated by a few percent, each percent moves $F$ by about 0.2 percentage points. For the spacing errors below this linear estimate is too coarse, so the full formula is used.

**Spacing.** Suppose that the tested structures have 39 nm spacing, while the quoted lives were obtained at 40 nm. At fixed voltage the field rises by the factor $40/39$. At level 1 this is an increase of 0.1154 MV/cm, and the life falls to $100\,e^{-4(0.1154)}\approx63.0$ h. At level 2 it falls to 12.1 h. Then

$$D=\frac{10}{63.0}+\frac{5}{12.1}=0.572,\qquad F=27.9\%.$$

With 41 nm spacing the lives are 155.1 h and 32.3 h, and $F=4.7\%$. An offset of 1 nm therefore matters far more than the third digit of 11.5%. These figures describe a common offset of the whole tested group, not a random spread within it. The shifted fields (5.03 MV/cm at level 2 for 39 nm, 4.39 MV/cm at level 1 for 41 nm) lie slightly outside the range between the two levels; a $\sqrt{E}$, power or $1/E$ law through the same two lives gives 26.5% to 27.5% at 39 nm. The assumed acceleration factor matters more: with the same $E_1$, the 39 nm result is 18.6% for $\gamma=2$ cm/MV and 33.8% for $\gamma=5$ cm/MV.

**Temperature.** Let the life vary as $e^{E_a/kT}$, where $k$ is Boltzmann's constant and $E_a=0.7$ eV is an activation energy assumed for illustration, the same at both levels. If the structures are 3 K hotter than intended, both lives are multiplied by

$$\exp\left[\frac{E_a}{k}\left(\frac1{401\ \text{K}}-\frac1{398\ \text{K}}\right)\right]=0.858.$$

The life fractions grow by the inverse factor, so $D=0.35/0.858=0.408$ and $F=15.3\%$. If $\gamma$ is taken proportional to $1/kT$, as in the thermochemical model, $E_a$ is 0.055 eV lower at level 2 than at level 1 and $F$ lies between 15.1% and 15.4%. The assumed size of $E_a$ matters more: 0.4 eV gives 13.6% and 1.2 eV gives 18.7%.

**Healing.** If all damage disappeared between the steps while each device kept its strength $w$, a device would fail only if one step alone could break it. The condition is $w\le\max(0.10,0.25)=0.25$, and $F=1-e^{-0.0625}=6.06\%$. This is below the 6.99% of rule A: here the devices that the first step breaks are among those that the second would break anyway, whereas rule A draws new, independent lives. Complete healing is a limiting case, not a claim about SiCOH.

**Sample size.** For $N=40$ independent devices the expected number of failures is $NF=4.61$, with binomial standard deviation

$$\sqrt{NF(1-F)}=\sqrt{40(0.1153)(0.8847)}=2.02.$$

The observed fraction therefore scatters by 5.05 percentage points about 11.5%, even if the model and its parameters are correct. Three or seven failures would not be surprising.

**Comparison with real structures.** Real combs depart from the model in their geometry: spacing varies, and line edges are rough, so the field is not the single value $V/d$ used here, with $V$ the voltage and $d$ the spacing. Among the errors in spacing, temperature and healing sized above, the 1 nm narrowing moves the prediction furthest, from 11.5% to 27.9%. This ranking belongs to the assumed field, acceleration factor and activation energy, and can change for other values. The test fields are also far above the 0.25 MV/cm that 1 V across 40 nm would give. The exponential field law served here to connect two nearby stress levels; the calculation gives no support for extending it to operating conditions.

The main values used in these answers are collected in the numerical output below.

## Numbers as computed

```
Weibull slope: 2.0
step 1 duration: 10.0 h
step 1 characteristic life: 100.0 h
step 2 duration: 5.0 h
step 2 characteristic life: 20.0 h
life fraction used in step 1: 0.1000
life fraction used in step 2: 0.2500
total life fraction: 0.3500
exponent, total squared: 0.1225
equivalent age at start of step 2: 2.000 h
equivalent age at end of step 2: 7.000 h
failed after step 1: 0.995 %
failed after both steps, formula: 11.529 %
same, numerical matching: 11.529 %
same, count of ranked devices: 11.529 %
same, steps in reverse order: 11.529 %
failed during step 2, of original population: 10.534 %
risk of a survivor in step 2: 10.640 %
survivors wrongly taken as new: 6.993 %
10 h at level 1 split in halves, taken as new: 0.499 %
10 h at level 1 split in halves, cumulative exposure: 0.995 %
clock-time hazard rule: 27.57 %
clock-time hazard rule, reverse order: 7.92 %
complete healing between steps: 6.06 %
failed if step 2 slope is 1.6: 13.98 %
failed if step 2 slope is 2.4: 10.31 %
line spacing (rough): 40.0 nm
temperature (rough): 398 K
field acceleration (rough): 4.0 cm/MV
activation energy (rough): 0.7 eV
field at level 1 (rough): 4.50 MV/cm
field step for the life ratio: 0.402 MV/cm
field at level 2: 4.90 MV/cm
voltage at level 1: 18.00 V
voltage at level 2: 19.61 V
spacing 39 nm, life at level 1: 63.0 h
spacing 39 nm, life at level 2: 12.1 h
spacing 39 nm, failed after both steps: 27.90 %
spacing 41 nm, life at level 1: 155.1 h
spacing 41 nm, life at level 2: 32.3 h
spacing 41 nm, failed after both steps: 4.70 %
temperature excess considered: 3.0 K
life factor from temperature excess: 0.858
failed with temperature excess: 15.32 %
sample size: 40 devices
expected failures in sample: 4.61 devices
standard deviation of failures: 2.02 devices
standard deviation of failed fraction: 5.05 percentage points
```
